# What fractional electron counts in dangling bonds mean on GaAs surfaces

**Q.** An electron cannot be cut into quarters. When people count electrons on a GaAs surface and give a broken bond a fraction of one, what are they counting?

**A.** They are counting what is left over when every intact bond has been given its pair. In zinc-blende GaAs each atom has four nearest neighbours of the other species at the corners of a regular tetrahedron. Gallium brings $Z_{\rm Ga}=3$ valence electrons and arsenic $Z_{\rm As}=5$. I describe each atom by four $sp^3$ hybrids, one pointing along each bond. The four bonds of an atom are equivalent by symmetry, so the only even way to book its electrons is $Z/4$ to each: $3/4$ from Ga and $5/4$ from As. A Ga–As bond then receives $3/4+5/4=2$ electrons, which fills its bonding level. When the bond is cut, each atom keeps its share in a hybrid without a partner, a dangling bond. That share is $3/4$ on Ga and $5/4$ on As.

**Q.** That is a convention for sharing. Another convention would give other fractions.

**A.** The fractions follow from whole numbers without any sharing. Take a neutral periodic slab with $M_{\rm Ga}$ and $M_{\rm As}$ atoms per cell. Assume that each hybrid is either one half of a two-centre bond or dangling. Let $B_{\rm GA}$, $B_{\rm GG}$, $B_{\rm AA}$ be the numbers of Ga–As, Ga–Ga and As–As bonds, $B$ their sum, and $n_{\rm Ga}$, $n_{\rm As}$ the numbers of dangling bonds. A Ga–As bond uses one Ga hybrid and a Ga–Ga bond uses two, and likewise for As, so

$$4M_{\rm Ga}=B_{\rm GA}+2B_{\rm GG}+n_{\rm Ga},\qquad 4M_{\rm As}=B_{\rm GA}+2B_{\rm AA}+n_{\rm As}.$$

Neutrality fixes the electron number as $N_e=3M_{\rm Ga}+5M_{\rm As}$. Multiplying the first relation by $3/4$ and the second by $5/4$ and adding gives

$$N_e=\left(\tfrac34+\tfrac54\right)B_{\rm GA}+\tfrac32B_{\rm GG}+\tfrac52B_{\rm AA}+\tfrac34n_{\rm Ga}+\tfrac54n_{\rm As}.$$

Subtracting $2B=2B_{\rm GA}+2B_{\rm GG}+2B_{\rm AA}$ removes the Ga–As bonds altogether, leaves $\tfrac32-2=-\tfrac12$ per Ga–Ga bond and $\tfrac52-2=+\tfrac12$ per As–As bond:

$$N_e-2B=\tfrac34\,n_{\rm Ga}+\tfrac54\,n_{\rm As}+\tfrac12\left(B_{\rm AA}-B_{\rm GG}\right).\tag{1}$$

The left side is an integer, the number of electrons that do not fit into bonds. An unreconstructed (001) slab shows the fractions directly. Every (001) layer holds one atom per $1\times1$ cell, and each atom has two bonds up and two down. With $m+1$ As layers and $m$ Ga layers there are $2m$ interfaces with two bonds each, so $N_e-2B=5(m+1)+3m-8m=5$. The two outer As atoms have two dangling bonds each, and five electrons in four dangling bonds is $5/4$. With Ga outside, $3(m+1)+5m-8m=3$ gives $3/4$. The thickness drops out. The fraction is the average filling of the dangling-bond bands, each of which could hold 2 electrons per cell.

**Q.** Equation (1) is a statement about the whole slab. Why should each face keep its own leftover?

**A.** For two equivalent faces symmetry gives half to each. For different faces the reason is electrostatic. Book the bulk valence charge as four portions of $Z/4$ around each ion core of charge $+Z$, one on each bond. Each such unit is neutral and, being tetrahedral, has no dipole moment. A slab assembled from these units has no macroscopic field, and its surface atoms carry $Z/4$ in each broken direction. Moving electrons from one face to the other creates surface charges $\pm\sigma$, a field $\sigma/\varepsilon$ and a potential difference $\sigma t/\varepsilon$ that grows with the thickness $t$. On a thick undoped crystal each face must therefore balance its own account. A doped crystal can supply some charge through band bending, and I leave that out.

**Q.** Arsenic is the more electronegative atom. Surely the real charge on the hybrids is what these fractions approximate.

**A.** They are different quantities, and a model with levels shows it. Take orthonormal hybrids in a one-electron model of the Weaire–Thorpe type, with spin-degenerate levels. A Ga hybrid has energy $+V_3$ and an As hybrid $-V_3$. The two hybrids of a bond are coupled by $-V_2$, and any two hybrids on one atom by $-V_1$. All three parameters are positive. For $V_1=0$ a Ga–As bond is the matrix

$$\begin{pmatrix}V_3&-V_2\\-V_2&-V_3\end{pmatrix},\qquad E=\mp W,\qquad W=\sqrt{V_2^2+V_3^2},$$

because the trace is zero and the determinant is $-W^2$. For $E=-W$ the first row gives $(V_3+W)c_{\rm Ga}=V_2c_{\rm As}$. Squaring, and using $V_2^2=(W-V_3)(W+V_3)$, yields $c_{\rm Ga}^2/c_{\rm As}^2=(W-V_3)/(W+V_3)$. Normalisation then gives $c_{\rm Ga}^2=(1-\alpha_p)/2$ and $c_{\rm As}^2=(1+\alpha_p)/2$ with the polarity $\alpha_p=V_3/W$. Two electrons in the level put $1-\alpha_p$ on the Ga hybrid and $1+\alpha_p$ on the As hybrid.

I shall use the round values $V_1=0.5$ eV, $V_2=5$ eV, $V_3=2$ eV throughout. They are chosen for clarity and are not fitted to GaAs, which enters only through its valences and its structure. Then $W=\sqrt{29}$ eV $=5.385$ eV and $\alpha_p=0.371$, so the populations at $V_1=0$ are $0.629$ and $1.371$. With $V_1=0.5$ eV, diagonalising the $8\times8$ bulk Bloch matrix on a $6\times6\times6$ mesh and summing over the four lowest bands gives $0.635$ and $1.365$. The populations move with the parameters and have no reason to equal $3/4$ and $5/4$. Equation (1) contains no parameter.

**Q.** Then state the rule, and say what it claims.

**A.** Pashley's electron counting rule picks out the structures in which every bond holds two electrons, every dangling bond on the anion (As) is full and every dangling bond on the cation (Ga) is empty. As an equation it reads $N_e=2B+2n_{\rm As}$. Define the excess $X=N_e-2B-2n_{\rm As}$. Subtracting $2n_{\rm As}$ from (1), with $\tfrac54-2=-\tfrac34$, gives

$$X=\tfrac34\left(n_{\rm Ga}-n_{\rm As}\right)+\tfrac12\left(B_{\rm AA}-B_{\rm GG}\right),\tag{2}$$

and the rule is $X=0$, applied to each face separately for the electrostatic reason given above. A slab-wide zero is not enough: an unreconstructed slab with one As face ($X=-\tfrac32$ per $1\times1$ cell) and one Ga face ($X=+\tfrac32$) has $X=0$ in total, but only by moving $\tfrac32$ electrons per cell from one face to the other. A Ga dangling bond gives up $3/4$ of an electron, an As dangling bond needs $3/4$, an As–As bond releases $1/2$ and a Ga–Ga bond needs $1/2$. Provided the bonding levels and As dangling bonds are separated in energy from the Ga dangling bonds and antibonding levels, the condition secures a semiconducting surface, with the Fermi level in the gap between the two groups. The empty levels next to the gap need not be Ga-derived: three As dimers per $(2\times4)$ cell on a complete As layer have $n_{\rm As}=10$, $B_{\rm AA}=15$, $n_{\rm Ga}=0$ and $X=0$, and there, in the hybrid model used here, the lowest empty levels are As–As antibonding. That such surfaces are also low in energy is the expectation that makes the rule useful, but no energy is minimised in the count.

**Q.** Isolated levels broaden into bands that may overlap. Why should a count of bonds decide where the Fermi level sits?

**A.** In the model it can be proved. Write $H=H_0+U$ at a fixed wave vector $\mathbf k$, where $U$ holds the $V_1$ terms. $H_0$ falls apart into bonds and dangling hybrids. A Bloch phase on $V_2$ has modulus one and leaves the eigenvalues of a $2\times2$ block unchanged. The levels are $\mp W$ for Ga–As, $-V_3\mp V_2$ for As–As, $+V_3\mp V_2$ for Ga–Ga, and $-V_3$ and $+V_3$ for the As and Ga dangling bonds. If $V_2>2V_3$, the As–As antibonding level $-V_3+V_2$ lies above $+V_3$ and the Ga–Ga bonding level $V_3-V_2$ lies below $-V_3$. Since also $W>V_3$, exactly $n=B+n_{\rm As}$ levels lie at or below $-V_3$, and the other $d-n$ lie at or above $+V_3$, where $d$ is the number of hybrids. For my values the As–As levels are $-7$ and $3$ eV and the Ga–Ga levels $-3$ and $7$ eV.

On each atom $U=-V_1(J-I)$, where $J$ is the $4\times4$ matrix of ones. $J$ has eigenvalue 4 on $(1,1,1,1)$, the $s$ orbital, and 0 on the three orthogonal vectors, the $p$ orbitals. So $U$ has eigenvalues $-3V_1$ and $+V_1$, and $-3V_1\le\langle U\rangle\le V_1$ in every normalised state.

Let $P$ be the space spanned by the $n$ lower eigenvectors of $H_0$. Every normalised state in $P$ has $\langle H\rangle\le -V_3+V_1$. Suppose $H$ had fewer than $n$ eigenvalues at or below $-V_3+V_1$. Its eigenvectors above that energy would span more than $d-n$ dimensions. Two subspaces whose dimensions add to more than $d$ share a non-zero vector, and that vector would have $\langle H\rangle$ both above and not above $-V_3+V_1$. Hence at least $n$ eigenvalues lie at or below $-V_3+V_1$. The same argument with the $d-n$ upper eigenvectors, for which $\langle H\rangle\ge V_3-3V_1$, puts at least $d-n$ eigenvalues at or above $V_3-3V_1$. This is Weyl's inequality for the case at hand. If $-V_3+V_1<V_3-3V_1$, that is $V_3>2V_1$, the two sets are disjoint and together exhaust all $d$ eigenvalues. The window between them is empty at every $\mathbf k$, with exactly $B+n_{\rm As}$ bands beneath it. With two electrons per band and cell, the Fermi level lies in this gap if and only if $N_e=2(B+n_{\rm As})$. This count runs over the whole slab. The model has no electrostatics, so it becomes a statement about one face only when the two faces are equivalent or each balances separately. My values satisfy both conditions, and the window runs from $-1.50$ to $0.50$ eV.

**Q.** And in the real crystal?

**A.** There the separation is a premise. The condition $V_3>2V_1$ is sufficient, not necessary, and it should not be expected to hold for GaAs, where atomic $s$ and $p$ levels give $V_1$ near 1.5 eV on Ga and a little over 2 eV on As, and $V_3$ between about 1.5 and 2.5 eV depending on the method. The qualitative case for the premise is that As hybrids lie deeper than Ga hybrids and that relaxation should widen the difference. A threefold Ga atom that flattens leaves a dangling orbital of more $p$ character, which is higher in energy, and a pyramidal As atom gives its lone pair more $s$ character, which is lower. The model has fixed hybrids, so it contains none of this. It does show that the rule depends on the ordering whenever $n_{\rm As}\neq n_{\rm Ga}$. With the sign of $V_3$ reversed, the same proof puts $B+n_{\rm Ga}$ bands below the window, and a structure with $X=0$ is left with $N_e-2(B+n_{\rm Ga})=2(n_{\rm As}-n_{\rm Ga})$ electrons too many.

**Q.** Turn to the As-terminated (001) face. Why a period of two in one direction?

**A.** With Ga at the origin and As at $(1,1,1)a/4$, the vectors from As to its neighbours are $(-1,-1,-1)$, $(1,1,-1)$, $(1,-1,1)$ and $(-1,1,1)$ in units of $a/4$. The two that point down project on $[110]$, which I call $y$. The two that point up project on $[\bar110]$, which I call $x$. For Ga the vectors are reversed, so its upward bonds project on $y$ and its downward bonds on $x$. Each layer is a square lattice of spacing $s=a/\sqrt2=0.7071a$.

A top As atom keeps two back bonds along $y$ and has two broken bonds along $x$. Neighbours along $x$ have broken bonds facing each other, and they can pair into a dimer. The pairing doubles the period along $x$ and leaves one dangling bond on each atom. It is geometrically possible with every bond at the bulk length $b=\sqrt3a/4=0.4330a$. Each atom moves by $\delta=(s-b)/2=0.1370a$ along $x$. Its height $h$ above the Ga layer follows from $\delta^2+(s/2)^2+h^2=b^2$, which lowers it by $a/4-h=0.0409a$. This is not a relaxed geometry, and the model uses only the list of bonds.

**Q.** A dimer removes half the dangling bonds. Is a full layer of dimers not enough?

**A.** Count one dimer. Its four broken bonds brought $4\times\tfrac54=5$ electrons. The dimer bond needs 2 and the two lone pairs need 4, a total of 6, so each dimer is one electron short. Equation (2) agrees, since $n_{\rm As}=2$ and $B_{\rm AA}=1$ give $X=-\tfrac32+\tfrac12=-1$ per $(2\times1)$ cell. An odd deficit cannot be met by emptying whole bands, because a spin-degenerate band holds two electrons per cell. One As dangling-bond band is left partly filled, and in a one-electron picture without spin polarisation the surface is metallic. For a seven-layer slab with both faces dimerised, diagonalised in a $2\times2$ cell on an $8\times8$ mesh of wave vectors, the top of band number $N_e/2$ and the bottom of the next band both lie at $-1.892$ eV. No gap shows at that precision, and the Fermi level lies below the window, among the As dangling-bond levels.

**Q.** Where can the missing electron come from?

**A.** From Ga dangling bonds, which are made by removing dimers. Take a $(2\times N)$ cell, two spacings along $x$ and $N$ along $y$, with $D\le N$ of its $N$ dimer sites occupied. Assume that the Ga layer below is complete and forms no new bonds. It has $2N$ atoms with two upward hybrids each, $4N$ in all. Each dimer has two atoms with two back bonds and uses four of them. Therefore

$$n_{\rm Ga}=4(N-D),\qquad n_{\rm As}=2D,\qquad B_{\rm AA}=D,\qquad B_{\rm GG}=0,$$

whatever the order of occupied and empty sites. Equation (2) gives

$$X=3(N-D)-\tfrac32D+\tfrac12D=3(N-D)-D=3N-4D.\tag{3}$$

Each missing dimer exposes four Ga dangling bonds with $4\times\tfrac34=3$ electrons, enough for three dimers. A count by layers gives the same equation. The demand is $6D$ in the dimers plus $2\times4D=8D$ in the back bonds. The supply is $5\times2D=10D$ from the top As atoms plus half the electrons of the $2N$ Ga atoms, $2N\times\tfrac32=3N$, since the other half go into the two downward bonds. Setting $14D=10D+3N$ gives $4D=3N$.

To solve it in integers, write $N=4N-3N=4N-4D=4(N-D)$. With $p=N-D$ missing dimers, $N=4p$ and $D=N-p=3p$. The smallest cell is $N=4$, $D=3$, the structure called $\beta(2\times4)$, with three quarters of an As monolayer on top. The values of (3) for $D=1,\dots,N$ show that nothing smaller works within this family of missing-dimer cells.

| $N$ | $X$ for $D=1,2,\dots,N$ |
|---|---|
| 1 | $-1$ |
| 2 | $2,\,-2$ |
| 3 | $5,\,1,\,-3$ |
| 4 | $8,\,4,\,0,\,-4$ |
| 5 | $11,\,7,\,3,\,-1,\,-5$ |
| 6 | $14,\,10,\,6,\,2,\,-2,\,-6$ |

The next zero is $N=8$, $D=6$. On a Ga-terminated face with Ga dimers the roles are exchanged: $n_{\rm Ga}=2D$, $n_{\rm As}=4(N-D)$, $B_{\rm GG}=D$, so $X=\tfrac32D-3(N-D)-\tfrac12D=4D-3N$, with the same zeros.

**Q.** Show it on an actual slab, with whole electrons only.

**A.** Take seven layers, As on both outer faces. The bottom As atoms have their intact bonds pointing up, along $x$, so their dimers lie along $y$. The bottom face is a $(2\times4)$ structure turned by $90^\circ$, and the common cell is $4\times4$. It holds two surface cells per face, four in all.

The three Ga layers hold $3\times16=48$ atoms. The two inner As layers hold 32, and the four surface cells hold $4\times6=24$ dimer atoms, which makes 56 As. Thus $N_e=3\times48+5\times56=144+280=424$. The four interfaces between complete layers carry $4\times32=128$ bonds, the dimer atoms have $24\times2=48$ back bonds, and there are 12 dimer bonds, so $B=188$. The dangling bonds number $n_{\rm As}=24$ and $n_{\rm Ga}=4\times4=16$. The hybrids balance, $2\times188+24+16=416=4\times104$. Equation (1) reads $424-376=48=12+30+6$. The rule reads $2(188+24)=424$.

Diagonalising the $416\times416$ Bloch matrix puts 212 levels below the window, which is $N_e/2$. On a $4\times4$ mesh of wave vectors the highest filled level is at $-1.89$ eV and the lowest empty one at $1.85$ eV, a gap of $3.74$ eV. This is wider than the window of $2.0$ eV, which is only a lower bound, and close to the value $2V_3=4$ eV that holds at $V_1=0$. It is a property of the round parameters and says nothing about the size of the gap on real GaAs. Summing $2|c|^2$ over the filled states on a $2\times2$ mesh gives a mean population of $1.985$ electrons on the As dangling hybrids and $0.009$ on the Ga ones. At $V_1=0$ these would be exactly 2 and 0, since a dangling hybrid is then an eigenstate. The coupling $V_1$ mixes it with the bond levels of its own atom. With the ordering reversed, the same slab has $2(6-4)=4$ electrons per surface cell above the window.

**Q.** Does every cell with $X\neq0$ come out metallic?

**A.** Not necessarily, and the same slab with other dimer numbers points to both outcomes. I have these levels only at $\mathbf k=0$ of the $4\times4$ cell. Four dimers, $X=-4$, is the $(2\times1)$ surface in a larger cell, and its highest filled and lowest empty levels are both at $-1.892$ eV. Two adjacent dimers, $X=+4$, give a highest filled level at $1.39$ eV and a lowest empty level at $1.85$ eV, so a separation of about half an electronvolt is present at this wave vector.

The model accounts for it. With two adjacent sites empty, the two Ga atoms of the row between them have lost both upper neighbours and carry two dangling hybrids each. To first order in $V_1$, the coupling $-V_1$ between these degenerate hybrids splits them into $V_3\mp V_1$, that is $1.5$ and $2.5$ eV, while Ga atoms with one dangling bond stay at $V_3=2$ eV. The two lower levels per cell hold exactly the four excess electrons. Dangling hybrids on different atoms are not coupled directly, so their dispersion is at least of second order in $V_1$, while this separation is of first order. For small enough $V_1$ it therefore survives at every $\mathbf k$; for $V_1=0.5$ eV I have seen it only at $\mathbf k=0$. The computed levels lie somewhat more than $0.1$ eV below the first-order values $1.5$ and $2$ eV, a shift of higher order in $V_1$ that I have not derived. The equivalence proved above therefore concerns the main gap only. An odd excess per primitive surface cell forces a partly filled band in this one-electron picture, and so does a fractional one, such as the $-\tfrac32$ of the unreconstructed As face. An even, non-zero excess forces electrons into the levels above the window or holes into those below it, in this family of cells the Ga and As dangling-bond levels, and a smaller gap may or may not be present there. Here four electrons per cell sit more than 3 eV above the As lone pairs.

**Q.** So the count has determined the structure of the As-rich $(2\times4)$ surface?

**A.** It has not. Equation (3) assumed a complete Ga layer without new bonds, and other structures have $X=0$ once that is dropped. Start from two adjacent dimers in the $(2\times4)$ cell and remove the two Ga atoms that carry two dangling bonds. Their downward bonds ran along $x$, so the two third-layer As atoms in that row lose both upper bonds and can pair along $x$. The cell now has three As dimers, two on top and one in the trench, and four Ga dangling bonds, on the two Ga rows that border the trench. Equation (2) gives $\tfrac34(4-6)+\tfrac32=0$. This is $\beta2(2\times4)$. A nine-layer slab with it on both faces has $4\times16-8=56$ Ga and $3\times16+16=64$ As, so $N_e=168+320=488$. The hybrid balance $4\times120=2B+24+16$ gives $B=220$, and $2(220+24)=488$. Diagonalisation at $\mathbf k=0$ gives levels at $-1.89$ and $1.85$ eV around a gap of $3.74$ eV, nearly the same as for $\beta(2\times4)$.

Rebonding in the Ga layer opens a further route. A Ga–Ga bond consumes two Ga dangling bonds, which changes $X$ by $-\tfrac32-\tfrac12=-2$, so $G$ such bonds turn (3) into $X=3N-4D-2G$. For $N=4$ this also vanishes at $D=2$, $G=2$, the count of $\alpha(2\times4)$. Even within the original family the order of the rows is free, and for $N=8$ the pattern 11011110 of occupied and empty sites has $X=0$ as well as six dimers in a row. Choosing among these structures needs their total energies, including strain and the electrostatics of the filled and empty dangling bonds, and in some cases an arsenic chemical potential. The $\beta$ and $\beta2$ slabs have the same As excess, $56-48=64-56=8$, and differ only by whole GaAs units, so their relative energy does not depend on the arsenic chemical potential. The same holds for the two $N=8$ patterns. The $\alpha$ structure has two As atoms fewer per cell than $\beta$ on the same Ga layer, so comparing it with the others requires that chemical potential. The count supplies none of that.
